# Comment on atomic number and EUV absorption in silicon carbide

**The argument under review**

The manuscript considers a silicon carbide film, 50 nm thick, lit by photons of 92 eV (13.48 nm). It asks which element takes up the light, and argues as follows. Photoabsorption per atom grows roughly as \(Z^4\). Silicon has \(Z=14\) and carbon \(Z=6\), so a silicon atom absorbs \((14/6)^4=29.6\) times as much as a carbon atom. The film holds equal numbers of both, so silicon takes \(29.6/30.6\), or 97 %, of the absorbed photons. The authors conclude that replacing silicon by carbon would make the film more transparent.

The arithmetic is right. My objection is to the first step, which uses a power law without its condition. I first trace where the law comes from, then work out what replaces it at 92 eV.

**Where the power law comes from**

Take one electron bound to a bare nucleus, in atomic units (\(\hbar=m_e=e=1\), energies in hartree, lengths in bohr):
\[
H=\frac{p^2}{2}-\frac{Z}{r}.
\]
Set \(r=\rho/Z\). Momentum then scales as \(p=Zp_\rho\), and
\[
H=Z^2\left(\frac{p_\rho^2}{2}-\frac1\rho\right).
\]
Energies are \(Z^2\) times those of hydrogen, and lengths are \(1/Z\) times as large. The cross section is proportional to photon energy times squared dipole element per unit final energy. These factors contribute \(Z^2\), \(Z^{-2}\) and \(Z^{-2}\), so that
\[
\sigma_Z(\omega)=\frac{1}{Z^2}\,\sigma_{\rm H}\!\left(\frac{\omega}{Z^2}\right).
\]
If \(\sigma_{\rm H}\propto\omega^{-p}\) over the range concerned, then \(\sigma_Z\propto Z^{2p-2}\omega^{-p}\). At 20 keV the exact hydrogenic formula gives an effective exponent of 4.40 between \(Z=6\) and \(Z=14\). A law near \(Z^4\) is therefore reasonable there.

Applied to whole atoms, this estimate rests on the 1s electrons and so assumes that the photon can ionise the K shell. At 92 eV it cannot do so in either atom: in the model described below, the 1s binding energies are 291 eV for carbon and 1824 eV for silicon. The shells that produce the law are closed, and the comparison has to be made subshell by subshell.

**The cross section of one subshell**

Let the light field be \(E_0\cos\omega t\) along \(z\). In the dipole approximation the perturbation is \(E_0z\cos\omega t\), and its absorbing part has amplitude \(E_0z/2\). With final states normalised per unit energy, the golden rule gives the rate
\[
w=2\pi\left|\frac{E_0}{2}\langle f|z|i\rangle\right|^2
=\frac{\pi}{2}E_0^2|z_{fi}|^2 .
\]
The intensity is \(I=cE_0^2/(8\pi)\), and the photon flux is \(I/\omega\). Dividing rate by flux, with \(\alpha=1/c\),
\[
\sigma=\frac{w\,\omega}{I}=4\pi^2\alpha\,\omega\,|z_{fi}|^2 .
\]

Now write the orbital as \(u(r)Y_{lm}/r\). Since \(z=r\cos\theta\), the angular momentum changes to \(l+1\) or \(l-1\). For the upward channel the squared angular factor is
\[
\frac{(l+1)^2-m^2}{(2l+1)(2l+3)} .
\]
For a spherically averaged atom this is averaged over the \(2l+1\) values of \(m\). The mean of \(m^2\) is \(l(l+1)/3\), so the numerator becomes
\[
(l+1)^2-\frac{l(l+1)}{3}=\frac{(l+1)(2l+3)}{3},
\]
and the averaged factor is \((l+1)/[3(2l+1)]\). For the downward channel the factor is \((l^2-m^2)/(4l^2-1)\). Its numerator averages to \(l(2l-1)/3\), which leaves \(l/[3(2l+1)]\). With \(N\) electrons in the subshell,
\[
\sigma_{nl}=\frac{4\pi^2\alpha}{3}\,\frac{N\omega}{2l+1}
\left[l\,R_{l-1}^2+(l+1)R_{l+1}^2\right],
\qquad R_{l'}=\int_0^\infty u_{l'}\,r\,u_{nl}\,dr .
\]
The result is in units of bohr squared. The continuum wave \(u_{l'}\) has energy \(\omega-I_{nl}\), where \(I_{nl}\) is the binding energy. If \(\omega<I_{nl}\), this continuum does not exist and the subshell contributes no photoionisation.

The orbitals come from a nonrelativistic Hartree-Slater model of the free atoms. Each electron moves in the potential of the nucleus, the Hartree repulsion and the local exchange term \(-\tfrac32(3\rho/\pi)^{1/3}\), where \(\rho\) is now the electron density. Wherever the sum lies above \(-1/r\), it is replaced by \(-1/r\), the attraction felt by an electron leaving a neutral atom. The other orbitals stay frozen during absorption. Multiplets and the collective response of the electrons are left out.

As a test of the continuum calculation, hydrogen 1s at 92 eV gives 0.02502 Mb, the same as the exact formula to the digits shown (1 Mb = \(10^{-18}\) cm²). This tests the numerics; it does not measure the error of the model for carbon or silicon.

**Which shells are open at 92 eV**

| Subshell | Electrons | Binding (eV) | σ at 92 eV (Mb) |
|---|---:|---:|---:|
| C 2s | 2 | 17.5 | 0.434 |
| C 2p | 2 | 9.0 | 0.220 |
| Si 2p | 6 | 108.2 | 0 |
| Si 3s | 2 | 13.6 | 0.178 |
| Si 3p | 2 | 6.5 | 0.176 |

The remaining shells, C 1s, Si 1s and Si 2s, are closed as well. Each atom is left with four active electrons. The sums are 0.655 Mb for carbon and 0.354 Mb for silicon, so in this model the carbon atom absorbs 1.85 times as much. The manuscript's ratio of silicon to carbon is too large by a factor of \(29.6\times1.85\approx55\).

The position of the silicon 2p edge deserves a separate check, because an orbital energy need not equal an ionisation energy. The difference of two self-consistent total energies, with and without a 2p hole, gives 108.4 eV in an exchange-only Kohn-Sham calculation. Absorption into empty bound levels could start below the ionisation limit, but the lowest dipole-allowed 2p line in the frozen Hartree-Slater potential lies at 105.4 eV. In solid silicon and silicon carbide the edge is lower, roughly 100 eV, which is still above the photon energy.

**The closed edge is half of the explanation**

It would be tempting to correct the manuscript with one sentence: silicon absorbs less because its 2p edge lies just above 92 eV. That sentence is incomplete. The closed edge removes six electrons from the count and leaves four against four. It does not say which four absorb more.

Nor does the total oscillator strength decide this. For one electron in a local potential, \([H,z]=-ip_z\), and therefore
\[
\langle i|[z,[H,z]]|i\rangle=-i\langle i|[z,p_z]|i\rangle=1 .
\]
Writing out the double commutator and inserting a complete set of states gives
\[
2\sum_f(E_f-E_i)|z_{fi}|^2=1 .
\]
The sum includes negative terms for transitions to lower levels, even those that are occupied. Each term is an oscillator strength, so four valence electrons have total strength 4 in either atom. The difference lies in how that strength is spread over energy. Between 60 and 250 eV the valence shell of carbon holds 0.615 and that of silicon 0.353, or about 15 % and 9 % of the respective totals. Much of this difference is set by the split between bound levels and continuum. Ionisation at all energies holds about 3.1 for carbon and 1.7 for silicon; the rest lies in transitions to bound levels, about 1.3 and 3.0 upward and \(-0.4\) and \(-0.7\) downward. Of the ionising strength alone, the window holds about 20 % in each atom.

The subshell values show where the gap at 92 eV arises. Carbon exceeds silicon by \(0.655-0.354=0.301\) Mb. The s subshells supply \(0.434-0.178=0.256\) Mb of this, about 85 %; the p subshells supply the rest.

This matters for another explanation that the authors might reach for. The silicon 3p orbital has a radial node, so the positive and negative parts of its dipole integral to d waves can cancel. They do so at a photon energy of about 23 eV, a Cooper minimum. No such zero appears for carbon 2p between 1 eV above its threshold and 150 eV. But 92 eV is far from the zero, and most of the gap comes from the s electrons, so the 3p cancellation cannot be offered as the main cause. This does not clear radial nodes in general: the silicon 3s integral to p waves also passes through zero, at about 14 eV, just above its threshold, while carbon 2s shows no such zero up to 150 eV. Cancellation in the s channel may therefore share in the gap. The silicon valence orbitals are also more extended: the mean radii are 0.110 and 0.143 nm for 3s and 3p, against 0.081 and 0.091 nm for carbon 2s and 2p. That this extension shifts strength to lower energies is a plausible reading, which the calculation does not isolate.

**What happens when the edge opens**

The role of the 2p shell can be seen by keeping the same two atoms and raising the photon energy.

| Photon energy (eV) | C (Mb) | Si (Mb) |
|---:|---:|---:|
| 40 | 3.16 | 0.75 |
| 60 | 1.53 | 0.61 |
| 92 | 0.65 | 0.35 |
| 130 | 0.31 | 5.10 |

At 130 eV silicon absorbs about 16 times as much as carbon. Its 2p shell supplies 4.90 Mb, while its valence shell gives 0.20 Mb, still less than carbon's 0.31 Mb. The open 2p shell therefore causes the reversal.

There is a second limit at low energy. Between the first thresholds, 6.5 eV for silicon and 9.0 eV for carbon, silicon can be photoionised in this model and carbon cannot. Silicon stays ahead slightly beyond the carbon threshold, up to about 10 eV. "Carbon absorbs more than silicon" is thus no more a general law than the rule it replaces.

**The film, recalculated**

I take a density of 3.2 g/cm³, a rough typical value for dense SiC, and a molar mass of 40.10 g/mol. The number of Si-C pairs per volume is
\[
n=\frac{3.2\times6.022\times10^{23}}{40.10}\ \text{cm}^{-3}
=4.81\times10^{22}\ \text{cm}^{-3}.
\]
If the atoms absorb independently, the absorption coefficient is
\[
\mu=n(\sigma_{\rm C}+\sigma_{\rm Si})
=4.81\times10^{22}\times1.008\times10^{-18}\ \text{cm}^{-1}
\approx4.85\ \mu\text{m}^{-1}.
\]
A thin layer \(dx\) removes the fraction \(\mu\,dx\) of the light that reaches it, so \(dI/dx=-\mu I\). For \(d=0.050\) µm,
\[
T=e^{-\mu d}=e^{-0.242}\approx0.78 .
\]
About 22 % of the light is absorbed. Carbon takes \(0.655/1.008\), or 65 %, and silicon 35 %, in place of the manuscript's 3 % and 97 %.

The design advice fails with the premise. At a fixed number of atoms per area, and with these atomic cross sections, replacing silicon by carbon raises the absorption at 92 eV. At fixed mass the contrast is larger, because a silicon atom is 2.34 times as heavy: carbon absorbs \(1.85\times2.34\approx4.3\) times as much per gram. At fixed thickness, the atomic density of the new material must also be known.

**How far the numbers can be trusted**

Reducing the exchange term to two thirds of its strength lowers the cross sections to 0.546 and 0.289 Mb. The coefficient \(\mu\) falls by about 17 %, to 4.0 µm⁻¹, and the transmission rises to 0.82. The carbon-to-silicon ratio barely moves, from 1.85 to 1.89. In this variant the silicon 2p edge drops to 96.2 eV and its lowest line to 93.4 eV, so the shell stays closed, but narrowly. Letting the electrons respond self-consistently to the field gives ratios between about 1.7 and 1.9 and an s share of the gap between 76 % and 85 %, and raises the summed cross section by up to about 17 %. The order of the two elements is therefore firmer than the absolute absorption.

Three further effects that I estimated are smaller for this film. Moving the photon energy by 1 % either way changes the ratio to 1.86 or 1.84. A lifetime-broadened 2p edge at 100 eV, with a rough width of 0.1 eV, would add roughly 0.01 Mb to silicon, a few per cent of its value. A free-electron estimate of the reflectance of one surface at normal incidence is \(3\times10^{-4}\). This is on the high side so close to the silicon 2p edge: the response of all shells of the model atoms gives about \(0.8\times10^{-4}\), and \(0.2\times10^{-4}\) with the weaker exchange, which moves the edge closer.

In practice, silicon serves as the weakly absorbing spacer in multilayer mirrors for wavelengths near 13.5 nm, in line with the small cross section found here. In a real SiC film the valence electrons form bonds, which changes their absorption. I have not calculated that change; to reverse the order at 92 eV, it would have to alter the ratio of the two atomic contributions by more than a factor of 1.85. Deposited films may also be less dense than assumed. A density 10 % lower reduces \(\mu\) by 10 % and raises the transmission from 0.78 to 0.80, but leaves the shares unchanged at fixed composition.

**Requested revision**

The authors should replace the \(Z^4\) estimate by a sum over the subshells open at 92 eV, and withdraw the advice to substitute carbon for silicon. If they cite the silicon 2p edge as the reason, they should add the comparison of the valence shells, without which the order of the two atoms does not follow. The numerical output below gives the remaining values.

## Computed values

```
Photon energy 92.0 eV, wavelength 13.48 nm
H 1s at 92 eV: numeric 0.02502, exact 0.02502 Mb
Hydrogenic K-shell Z exponent at 20 keV: 4.40
Z^4 rule, Si/C ratio: 29.6
C 1s: N=2, binding 290.9 eV, <r> 0.0141 nm, sigma(92 eV) 0.0000 Mb
C 2s: N=2, binding 17.5 eV, <r> 0.0808 nm, sigma(92 eV) 0.4342 Mb
C 2p: N=2, binding 9.0 eV, <r> 0.0914 nm, sigma(92 eV) 0.2204 Mb
Si 1s: N=2, binding 1823.8 eV, <r> 0.0059 nm, sigma(92 eV) 0.0000 Mb
Si 2s: N=2, binding 150.9 eV, <r> 0.0296 nm, sigma(92 eV) 0.0000 Mb
Si 2p: N=6, binding 108.2 eV, <r> 0.0276 nm, sigma(92 eV) 0.0000 Mb
Si 3s: N=2, binding 13.6 eV, <r> 0.1101 nm, sigma(92 eV) 0.1777 Mb
Si 3p: N=2, binding 6.5 eV, <r> 0.1434 nm, sigma(92 eV) 0.1758 Mb
Totals at 92 eV: C 0.6546 Mb, Si 0.3536 Mb
Ratio C/Si at 92 eV: 1.851
Si 2p edge, free atom, total energies: 108.4 eV
Si 2p edge, free atom, half occupation: 108.2 eV
Lowest Si 2p dipole line in frozen potential: 105.4 eV
At 30 eV: C 4.8870 Mb, Si 0.6955 Mb
At 40 eV: C 3.1584 Mb, Si 0.7535 Mb
At 60 eV: C 1.5323 Mb, Si 0.6061 Mb
At 80 eV: C 0.8724 Mb, Si 0.4313 Mb
At 92 eV: C 0.6546 Mb, Si 0.3536 Mb
At 130 eV: C 0.3110 Mb, Si 5.1047 Mb
At 150 eV: C 0.2260 Mb, Si 4.7534 Mb
Si valence only at 130 eV: 0.2032 Mb
Si 2p only at 130 eV: 4.9015 Mb
Valence strength 60-250 eV: C 0.615, Si 0.353 electrons
C 2p-d dipole zeros, threshold+1 to 150 eV: none
Si 3p-d dipole zeros, threshold+1 to 150 eV: 23.4 eV
Largest length/velocity difference: 0.034 %
Largest sum-rule error: 0.0000 %
Largest box/continuum difference: 0.000 %
SiC density 3.2 g/cm^3, thickness 50 nm
SiC pairs: 4.806e+22 per cm^3
SiC absorption coefficient: 4.846 per um
SiC absorption length: 206.4 nm
SiC transmitted 78.48 %, absorbed 21.52 %
Absorption share: C 64.9 %, Si 35.1 %
Exchange 2/3: C 0.5456 Mb, Si 0.2885 Mb, ratio 1.891
C/Si ratio at -1 % and +1 % energy: 1.863, 1.840
Rough solid edge 100 eV, width 0.1 eV: 2p tail 0.0098 Mb
Si elastic scattering bound Z^2*Thomson: 1.30e-04 Mb
SiC normal reflectance, free-electron estimate: 2.60e-04
```
